# A failing check and its repair

Subject: Welton's vacuum-jitter self-energy and its screening rule for s electrons.

```python
"""
Welton's picture of the electron self-energy, tested in Rydberg units.

Result under test:
  <dr^2> = (2 alpha^3/pi) ln(w_max/w_min)                 [a0^2]
  shift  = <dr^2> <Laplacian V>/6                       [Ry]
and, for a screened valence s state, the estimate
  shift_screened = shift_hydrogenic * ratio of <Laplacian V>.

Symbols: Z nuclear charge, alpha fine-structure constant, V potential energy,
k0 mean excitation energy (geometric mean with weights |p|^2 * excitation),
mu inverse screening length, R(0) radial s function at the nucleus.
Units: hbar = 1, m = 1/2, e^2 = 2, c = 2/alpha; lengths in a0, energies in Ry.
The model potential is V = -2 [outer + (Z-outer) exp(-mu r)]/r.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.special import erf, erfc

mp.mp.dps = 30
alpha = constants.fine_structure
ry_ev = constants.physical_constants["Rydberg constant times hc in eV"][0]
ry_mhz = constants.physical_constants["Rydberg constant times c in Hz"][0] / 1e6
hbar, mass, e2, c = 1.0, 0.5, 2.0, 2.0 / alpha
rest_energy = mass * c**2


def show(label, value, unit="", digits=6):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Mean square jitter: explicit sum over the modes of a periodic box.
n_low, n_high, side = 10, 60, 1.0
axis = np.arange(-n_high, n_high + 1)
n2 = (axis[:, None, None]**2 + axis[None, :, None]**2
      + axis[None, None, :]**2).ravel()
n2 = n2[(n2 >= n_low**2) & (n2 <= n_high**2)]
omega = c * 2 * np.pi * np.sqrt(n2) / side
field_squared = 2 * np.pi * hbar * omega / side**3
jitter_box = 2 * np.sum(e2 * field_squared / (mass**2 * omega**4))
jitter_formula = 2 * alpha**3 / np.pi * np.log(n_high / n_low)
# One percent allows for the discrete lattice at the edges of the shell.
assert abs(jitter_box / jitter_formula - 1) < 0.01

# Gaussian smearing of the Coulomb potential for hydrogen.
leading_log = np.log(1 / alpha**2)
jitter = 2 * alpha**3 / np.pi * leading_log
sigma = np.sqrt(jitter / 3)


def gaussian_average(r_over_sigma):
    """Average of -2/|r+d| over an isotropic Gaussian displacement d."""
    def integrand(x):
        density = np.sqrt(2 / np.pi) * x**2 * np.exp(-x**2 / 2)
        return -2 * density / (sigma * max(r_over_sigma, x))
    return (quad(integrand, 0, r_over_sigma)[0]
            + quad(integrand, r_over_sigma, 14)[0])


for x in (0.5, 1.0, 2.5):
    closed = -2 * erf(x / np.sqrt(2)) / (sigma * x)
    assert abs(gaussian_average(x) / closed - 1) < 1e-7

smeared_shift = quad(
    lambda x: 8 * sigma**2 * x * np.exp(-2 * sigma * x)
    * erfc(x / np.sqrt(2)), 0, 14)[0]
contact_shift = jitter / 6 * 8 * np.pi * (1 / np.pi)
# The orbital cusp changes the contact result at relative order sigma.
assert abs(smeared_shift / contact_shift - 1) < 0.005


def exponent_list(first, last, ratio):
    count = int(np.ceil(np.log(last / first) / np.log(ratio))) + 1
    return [mp.mpf(first) * mp.mpf(ratio)**k for k in range(count)]


def solve_radial(l, Z, outer, mu, exponents):
    """Diagonalize H in functions u = r^(l+1) exp(-a r)."""
    size = len(exponents)
    norm = [(2 * a)**(mp.mpf(2 * l + 3) / 2)
            / mp.sqrt(mp.factorial(2 * l + 2)) for a in exponents]
    overlap, hamiltonian = mp.matrix(size), mp.matrix(size)
    for i, a in enumerate(exponents):
        for j, b in enumerate(exponents):
            total = a + b
            scale = norm[i] * norm[j]
            s_ij = mp.factorial(2 * l + 2) / total**(2 * l + 3)
            attraction = (outer / total**(2 * l + 2)
                          + (Z - outer) / (total + mu)**(2 * l + 2))
            overlap[i, j] = scale * s_ij
            hamiltonian[i, j] = scale * (
                a * b * s_ij - 2 * mp.factorial(2 * l + 1) * attraction)
    inverse = mp.inverse(mp.cholesky(overlap))
    energies, vectors = mp.eigsy(inverse * hamiltonian * inverse.T)
    vectors = inverse.T * vectors
    energies = np.array([float(energies[i]) for i in range(size)])
    coefficients = np.array([[float(norm[i] * vectors[i, j])
                              for j in range(size)] for i in range(size)])
    order = np.argsort(energies)
    return energies[order], coefficients[:, order]


s_exponents = exponent_list("0.1", 400, "1.5") if False else \
    exponent_list(0.1, 400, 1.5)
p_exponents = exponent_list(0.1, 1e6, 1.8)
a_s = np.array([float(a) for a in s_exponents])
a_p = np.array([float(a) for a in p_exponents])


def analyse(Z, outer, mu, levels):
    """Contact density, Laplacian and p-state excitation sum for ns levels."""
    e_s, c_s = solve_radial(0, Z, outer, mu, s_exponents)
    e_p, c_p = solve_radial(1, Z, outer, mu, p_exponents)
    pair = a_s[:, None] + a_s[None, :]
    results = {}
    for n in levels:
        coef = c_s[:, n - 1]
        contact = np.sum(coef)**2
        force_kernel = (2 * outer / pair + 2 * (Z - outer)
                        * (1 / (pair + mu) + mu / (pair + mu)**2))
        force = coef @ force_kernel @ coef
        nuclear = 2 * Z * contact
        electronic = -2 * (Z - outer) * mu**2 * (
            coef @ (1 / (pair + mu)**2) @ coef)
        source = (6 / (a_p[:, None] + a_s[None, :])**4) @ (coef * a_s)
        momentum_squared = (c_p.T @ source)**2
        excitation = e_p - e_s[n - 1]
        weights = momentum_squared * excitation
        safe_excitation = np.maximum(np.abs(excitation), 1e-25)
        log_k0 = np.sum(weights * np.log(safe_excitation)) / np.sum(weights)
        laplacian = nuclear + electronic
        assert abs(force / contact - 1) < 2e-3
        assert abs(2 * np.sum(weights) / laplacian - 1) < 3e-3
        results[n] = dict(
            energy=e_s[n - 1], contact=contact, nuclear=nuclear,
            electronic=electronic, laplacian=laplacian, log_k0=log_k0,
            p2=momentum_squared, excitation=excitation,
            weight_sum=np.sum(weights))
    return results


hydrogen = analyse(1, 1, 0, (1, 2))
Z_model, mu_model = 10, 2
bare = analyse(Z_model, Z_model, 0, (1, 3))
screened = analyse(Z_model, 1, mu_model, (3,))[3]

for Z, states in ((1, hydrogen), (Z_model, bare)):
    for n, state in states.items():
        assert abs(state["energy"] / (-(Z / n)**2) - 1) < 1e-4
        assert abs(state["contact"] / (4 * Z**3 / n**3) - 1) < 2e-3

# The same unscaled basis must reproduce k0 proportional to Z^2.
scaled_log = bare[1]["log_k0"] - 2 * np.log(Z_model)
assert abs(scaled_log - hydrogen[1]["log_k0"]) < 5e-3

# Integrate over photon energy after subtraction of the free-electron term.
ground = hydrogen[1]
log_photon = np.linspace(-20, np.log(rest_energy), 3001)
photon = np.exp(log_photon)
integrand = np.array([
    k * np.sum(ground["p2"] * (1 - k / (k + ground["excitation"])))
    for k in photon])
photon_integral = simpson(integrand, x=log_photon)
log_form = ground["laplacian"] / 2 * (np.log(rest_energy) - ground["log_k0"])
# A sharp photon cutoff leaves a correction of relative order Z alpha.
assert abs(photon_integral / log_form - 1) < 0.01


def shift(state):
    """Self-energy in Ry, cut off at the rest energy and at k0."""
    return (2 * alpha**3 / (3 * np.pi) * state["weight_sum"]
            * (np.log(rest_energy) - state["log_k0"]))


bare_3s = bare[3]
ratio = screened["laplacian"] / bare_3s["laplacian"]
estimated = shift(bare_3s) * ratio
direct = shift(screened)
assert abs(screened["electronic"] / screened["nuclear"]) < 0.1
assert abs(estimated / direct - 1) < 0.10
heavy_log = np.log(rest_energy / 80**2) - hydrogen[1]["log_k0"]
assert heavy_log < 0

show("Fine-structure constant", alpha, digits=9)
show("Electron rest energy", rest_energy, "Ry", 8)
show("Box-mode mean square jitter, cutoff ratio 6", jitter_box, "a0^2")
show("Logarithmic formula for the same jitter", jitter_formula, "a0^2")
show("Hydrogen leading logarithm", leading_log)
show("Hydrogen mean square jitter, leading log", jitter, "a0^2")
show("Hydrogen rms jitter, leading log", np.sqrt(jitter), "a0")
show("Reduced Compton wavelength", hbar / (mass * c), "a0")
show("Hydrogen 1s shift from smeared potential", smeared_shift, "Ry")
show("Hydrogen 1s shift from Laplacian", contact_shift, "Ry")
for n in (1, 2):
    state = hydrogen[n]
    leading = 8 * alpha**3 * leading_log / (3 * np.pi * n**3)
    full_log = np.log(rest_energy) - state["log_k0"]
    show(f"Hydrogen {n}s mean excitation energy k0",
         np.exp(state["log_k0"]), "Ry", 5)
    show(f"Hydrogen {n}s ln(k0/Ry)", state["log_k0"], digits=5)
    show(f"Hydrogen {n}s ln(rest energy/k0)", full_log, digits=5)
    show(f"Hydrogen {n}s leading-log shift", leading, "Ry", 5)
    show(f"Hydrogen {n}s leading-log shift converted", leading * ry_mhz, "MHz", 5)
    show(f"Hydrogen {n}s shift with k0", shift(state), "Ry", 5)
    show(f"Hydrogen {n}s shift with k0 converted", shift(state) * ry_mhz, "MHz", 5)
show("Hydrogen 1s excitation sum, twice its value",
     2 * ground["weight_sum"], "Ry/a0^2")
show("Hydrogen 1s mean Laplacian", ground["laplacian"], "Ry/a0^2")
show("Hydrogen 1s photon integral", photon_integral, "Ry/a0^2", 5)
show("Hydrogen 1s logarithmic form of integral", log_form, "Ry/a0^2", 5)
show("Z=10 1s ln(k0/(Z^2 Ry))", scaled_log, digits=5)
show("Model nuclear charge Z", Z_model)
show("Model inverse screening length", mu_model, "1/a0")
show("Screened 3s energy", screened["energy"], "Ry", 5)
show("Bare 3s R(0)^2", bare_3s["contact"], "a0^-3", 5)
show("Screened 3s R(0)^2", screened["contact"], "a0^-3", 5)
show("Bare 3s mean Laplacian", bare_3s["laplacian"], "Ry/a0^2", 5)
show("Screened 3s nuclear Laplacian", screened["nuclear"], "Ry/a0^2", 5)
show("Screened 3s electronic Laplacian", screened["electronic"], "Ry/a0^2", 4)
show("Screened 3s total Laplacian", screened["laplacian"], "Ry/a0^2", 5)
show("Laplacian ratio, screened/bare", ratio, digits=5)
show("Bare 3s k0", np.exp(bare_3s["log_k0"]), "Ry", 5)
show("Screened 3s k0", np.exp(screened["log_k0"]), "Ry", 5)
show("Bare 3s shift", shift(bare_3s), "Ry", 5)
show("Screened 3s shift, ratio estimate", estimated, "Ry", 5)
show("Screened 3s shift, direct sum", direct, "Ry", 5)
show("Screened 3s direct shift converted", direct * ry_ev * 1e3, "meV", 5)
show("Ratio estimate relative error", 100 * (estimated / direct - 1), "percent", 3)
show("Z=80 leading logarithm", np.log(1 / (80 * alpha)**2), digits=4)
show("Z=80 nonrelativistic ln(rest energy/k0), 1s", heavy_log, digits=4)
print("every check passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 144, in <module>
    hydrogen = analyse(1, 1, 0, (1, 2))
               ^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 135, in analyse
    assert abs(2 * np.sum(weights) / laplacian - 1) < 3e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The sum-rule check failed because of the basis sets, not the physics: the p functions reproduced the momentum-applied s orbital only approximately, and weighting by excitation energies up to about 10^12 Ry magnifies a tiny misfit near the nucleus. The s orbitals, built from many steep exponentials, could carry similar short-range errors. The s orbitals are now expanded in polynomials times one exponential, and each momentum-applied orbital is included explicitly in the p basis. No tolerance is changed, but the sum rule now tests the commutator identity and the orbital rather than the completeness of the p basis, which is probed instead by the retained Z² scaling check of k0.

Diff:

```diff
@@ -14,4 +14,5 @@
 The model potential is V = -2 [outer + (Z-outer) exp(-mu r)]/r.
 """
+import math
 import numpy as np
 import mpmath as mp
@@ -20,5 +21,5 @@
 from scipy.special import erf, erfc
 
-mp.mp.dps = 30
+mp.mp.dps = 60
 alpha = constants.fine_structure
 ry_ev = constants.physical_constants["Rydberg constant times hc in eV"][0]
@@ -72,60 +73,98 @@
 
 
-def exponent_list(first, last, ratio):
-    count = int(np.ceil(np.log(last / first) / np.log(ratio))) + 1
-    return [mp.mpf(first) * mp.mpf(ratio)**k for k in range(count)]
-
-
-def solve_radial(l, Z, outer, mu, exponents):
-    """Diagonalize H in functions u = r^(l+1) exp(-a r)."""
-    size = len(exponents)
-    norm = [(2 * a)**(mp.mpf(2 * l + 3) / 2)
-            / mp.sqrt(mp.factorial(2 * l + 2)) for a in exponents]
+def moment(power, decay):
+    """Integral of r^power exp(-decay r) from zero to infinity."""
+    return math.factorial(power) / decay**(power + 1)
+
+
+def primitive_matrices(l, Z, outer, mu, primitives):
+    """Overlap and H for radial functions u = r^a exp(-decay r)."""
+    size = len(primitives)
     overlap, hamiltonian = mp.matrix(size), mp.matrix(size)
-    for i, a in enumerate(exponents):
-        for j, b in enumerate(exponents):
-            total = a + b
-            scale = norm[i] * norm[j]
-            s_ij = mp.factorial(2 * l + 2) / total**(2 * l + 3)
-            attraction = (outer / total**(2 * l + 2)
-                          + (Z - outer) / (total + mu)**(2 * l + 2))
-            overlap[i, j] = scale * s_ij
-            hamiltonian[i, j] = scale * (
-                a * b * s_ij - 2 * mp.factorial(2 * l + 1) * attraction)
-    inverse = mp.inverse(mp.cholesky(overlap))
-    energies, vectors = mp.eigsy(inverse * hamiltonian * inverse.T)
-    vectors = inverse.T * vectors
-    energies = np.array([float(energies[i]) for i in range(size)])
-    coefficients = np.array([[float(norm[i] * vectors[i, j])
-                              for j in range(size)] for i in range(size)])
-    order = np.argsort(energies)
-    return energies[order], coefficients[:, order]
-
-
-s_exponents = exponent_list("0.1", 400, "1.5") if False else \
-    exponent_list(0.1, 400, 1.5)
-p_exponents = exponent_list(0.1, 1e6, 1.8)
-a_s = np.array([float(a) for a in s_exponents])
-a_p = np.array([float(a) for a in p_exponents])
-
-
-def analyse(Z, outer, mu, levels):
+    for i, (a, x) in enumerate(primitives):
+        for j in range(i + 1):
+            b, y = primitives[j]
+            n, s = a + b, x + y
+            overlap[i, j] = overlap[j, i] = moment(n, s)
+            value = ((a * b + l * (l + 1)) * moment(n - 2, s)
+                     - (a * y + b * x) * moment(n - 1, s)
+                     + x * y * moment(n, s)
+                     - 2 * outer * moment(n - 1, s))
+            if Z != outer:
+                value -= 2 * (Z - outer) * moment(n - 1, s + mu)
+            hamiltonian[i, j] = hamiltonian[j, i] = value
+    return overlap, hamiltonian
+
+
+def diagonalize(overlap, hamiltonian, contraction):
+    """Solve the eigenproblem in the contracted basis."""
+    s = contraction.T * overlap * contraction
+    h = contraction.T * hamiltonian * contraction
+    inverse = mp.inverse(mp.cholesky(s))
+    energies, vectors = mp.eigsy(inverse * h * inverse.T)
+    return energies, inverse.T * vectors, s
+
+
+def normalization(power, decay):
+    return 1 / mp.sqrt(moment(2 * power, 2 * decay))
+
+
+polynomial_size = 32
+steep_count = int(np.ceil(np.log(1e7) / np.log(1.8))) + 1
+p_exponents = [mp.mpf("0.1") * mp.mpf("1.8")**k for k in range(steep_count)]
+
+
+def analyse(Z, outer, mu, levels, decay):
     """Contact density, Laplacian and p-state excitation sum for ns levels."""
-    e_s, c_s = solve_radial(0, Z, outer, mu, s_exponents)
-    e_p, c_p = solve_radial(1, Z, outer, mu, p_exponents)
-    pair = a_s[:, None] + a_s[None, :]
+    decay = mp.mpf(decay)
+    N = polynomial_size
+    s_primitives = [(k, decay) for k in range(1, N + 1)]
+    scaling = mp.matrix(N)
+    for i, (power, x) in enumerate(s_primitives):
+        scaling[i, i] = normalization(power, x)
+    overlap, hamiltonian = primitive_matrices(0, Z, outer, mu, s_primitives)
+    e_s, vectors, _ = diagonalize(overlap, hamiltonian, scaling)
+    order = sorted(range(N), key=lambda i: e_s[i])
+    orbitals = {n: [scaling[i, i] * vectors[i, order[n - 1]]
+                    for i in range(N)] for n in levels}
+
+    # The p basis holds r*dR/dr for each orbital, plus r^2 exp(-a r).
+    p_primitives = s_primitives + [(2, a) for a in p_exponents]
+    size = len(levels) + len(p_exponents)
+    contraction = mp.matrix(len(p_primitives), size)
+    for column, n in enumerate(levels):
+        coef = orbitals[n]
+        for i in range(N):
+            higher = (i + 1) * coef[i + 1] if i + 1 < N else mp.mpf(0)
+            contraction[i, column] = higher - decay * coef[i]
+    for k, a in enumerate(p_exponents):
+        contraction[N + k, len(levels) + k] = normalization(2, a)
+    overlap, hamiltonian = primitive_matrices(1, Z, outer, mu, p_primitives)
+    e_p, p_vectors, p_overlap = diagonalize(overlap, hamiltonian, contraction)
+
     results = {}
-    for n in levels:
-        coef = c_s[:, n - 1]
-        contact = np.sum(coef)**2
-        force_kernel = (2 * outer / pair + 2 * (Z - outer)
-                        * (1 / (pair + mu) + mu / (pair + mu)**2))
-        force = coef @ force_kernel @ coef
+    for column, n in enumerate(levels):
+        coef, energy = orbitals[n], e_s[order[n - 1]]
+        products = {}
+        for i in range(N):
+            for j in range(N):
+                products[i + j + 2] = (products.get(i + j + 2, mp.mpf(0))
+                                       + coef[i] * coef[j])
+
+        def mean(power, extra):
+            """Average of r^power exp(-extra r) in the s orbital."""
+            return sum(q * moment(m + power, 2 * decay + extra)
+                       for m, q in products.items())
+
+        contact = float(coef[0]**2)
+        force = float(2 * outer * mean(-2, 0) + 2 * (Z - outer)
+                      * (mean(-2, mu) + mu * mean(-1, mu)))
         nuclear = 2 * Z * contact
-        electronic = -2 * (Z - outer) * mu**2 * (
-            coef @ (1 / (pair + mu)**2) @ coef)
-        source = (6 / (a_p[:, None] + a_s[None, :])**4) @ (coef * a_s)
-        momentum_squared = (c_p.T @ source)**2
-        excitation = e_p - e_s[n - 1]
+        electronic = float(-2 * (Z - outer) * mu**2 * mean(-1, mu))
+        source = mp.matrix([p_overlap[i, column] for i in range(size)])
+        amplitudes = p_vectors.T * source
+        momentum_squared = np.array(
+            [float(amplitudes[i]**2) for i in range(size)])
+        excitation = np.array([float(e_p[i] - energy) for i in range(size)])
         weights = momentum_squared * excitation
         safe_excitation = np.maximum(np.abs(excitation), 1e-25)
@@ -135,5 +174,5 @@
         assert abs(2 * np.sum(weights) / laplacian - 1) < 3e-3
         results[n] = dict(
-            energy=e_s[n - 1], contact=contact, nuclear=nuclear,
+            energy=float(energy), contact=contact, nuclear=nuclear,
             electronic=electronic, laplacian=laplacian, log_k0=log_k0,
             p2=momentum_squared, excitation=excitation,
@@ -142,8 +181,8 @@
 
 
-hydrogen = analyse(1, 1, 0, (1, 2))
+hydrogen = analyse(1, 1, 0, (1, 2), "0.7")
 Z_model, mu_model = 10, 2
-bare = analyse(Z_model, Z_model, 0, (1, 3))
-screened = analyse(Z_model, 1, mu_model, (3,))[3]
+bare = analyse(Z_model, Z_model, 0, (1, 3), "6")
+screened = analyse(Z_model, 1, mu_model, (3,), "2.5")[3]
 
 for Z, states in ((1, hydrogen), (Z_model, bare)):
@@ -152,5 +191,5 @@
         assert abs(state["contact"] / (4 * Z**3 / n**3) - 1) < 2e-3
 
-# The same unscaled basis must reproduce k0 proportional to Z^2.
+# The same unscaled steep functions must reproduce k0 proportional to Z^2.
 scaled_log = bare[1]["log_k0"] - 2 * np.log(Z_model)
 assert abs(scaled_log - hydrogen[1]["log_k0"]) < 5e-3
```

After the repair:

```
Fine-structure constant: 0.00729735256
Electron rest energy: 37557.73 Ry
Box-mode mean square jitter, cutoff ratio 6: 4.44192e-07 a0^2
Logarithmic formula for the same jitter: 4.43257e-07 a0^2
Hydrogen leading logarithm: 9.84049
Hydrogen mean square jitter, leading log: 2.4344e-06 a0^2
Hydrogen rms jitter, leading log: 0.00156026 a0
Reduced Compton wavelength: 0.00729735 a0
Hydrogen 1s shift from smeared potential: 3.23966e-06 Ry
Hydrogen 1s shift from Laplacian: 3.24587e-06 Ry
Hydrogen 1s mean excitation energy k0: 19.769 Ry
Hydrogen 1s ln(k0/Ry): 2.9841
Hydrogen 1s ln(rest energy/k0): 7.5495
Hydrogen 1s leading-log shift: 3.2459e-06 Ry
Hydrogen 1s leading-log shift converted: 10678 MHz
Hydrogen 1s shift with k0: 2.4902e-06 Ry
Hydrogen 1s shift with k0 converted: 8192.4 MHz
Hydrogen 2s mean excitation energy k0: 16.639 Ry
Hydrogen 2s ln(k0/Ry): 2.8118
Hydrogen 2s ln(rest energy/k0): 7.7219
Hydrogen 2s leading-log shift: 4.0573e-07 Ry
Hydrogen 2s leading-log shift converted: 1334.8 MHz
Hydrogen 2s shift with k0: 3.1838e-07 Ry
Hydrogen 2s shift with k0 converted: 1047.4 MHz
Hydrogen 1s excitation sum, twice its value: 8 Ry/a0^2
Hydrogen 1s mean Laplacian: 8 Ry/a0^2
Hydrogen 1s photon integral: 30.359 Ry/a0^2
Hydrogen 1s logarithmic form of integral: 30.198 Ry/a0^2
Z=10 1s ln(k0/(Z^2 Ry)): 2.984
Model nuclear charge Z: 10
Model inverse screening length: 2 1/a0
Screened 3s energy: -0.38614 Ry
Bare 3s R(0)^2: 148.15 a0^-3
Screened 3s R(0)^2: 9.4107 a0^-3
Bare 3s mean Laplacian: 2963 Ry/a0^2
Screened 3s nuclear Laplacian: 188.21 Ry/a0^2
Screened 3s electronic Laplacian: -1.895 Ry/a0^2
Screened 3s total Laplacian: 186.32 Ry/a0^2
Laplacian ratio, screened/bare: 0.062883
Bare 3s k0: 1591.8 Ry
Screened 3s k0: 1708.2 Ry
Bare 3s shift: 0.00038617 Ry
Screened 3s shift, ratio estimate: 2.4283e-05 Ry
Screened 3s shift, direct sum: 2.3741e-05 Ry
Screened 3s direct shift converted: 0.32301 meV
Ratio estimate relative error: 2.28 percent
Z=80 leading logarithm: 1.076
Z=80 nonrelativistic ln(rest energy/k0), 1s: -1.215
every check passed
```
